# Why a modestly wider gap can greatly lower unipolar drift resistance: a program that tests the result

```python
"""Unipolar drift-layer resistance and its dependence on band gap.

Result under test: a one-sided, uniformly doped layer that blocks voltage V
has specific resistance R = 4 V^2 / (eps mu Ec^3) when just depleted at
breakdown. With the ASSUMED law Ec = E0 g^gamma, R varies as g^(-3 gamma).
g: gap / reference gap; Ec: critical field; eps: permittivity; mu: mobility;
N: doping; W: thickness; beta: optional exponent of Ec in doping.
Designs are found by integrating Poisson's equation and searching for N.
Internal quantities are in SI units, except the reference gap (eV) and the
integration coordinate z (micrometres).
"""
import numpy as np
from scipy.constants import e as charge, epsilon_0
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

GAP_REF = 1.0          # eV
FIELD_REF = 3.0e7      # V/m
EPS_R = 10.0
MOBILITY = 0.1         # m^2/(V s)
VOLTAGE = 1000.0       # V
GAMMA = 2.0
BETA = 1.0 / 8.0
R_SERIES = 5.0e-7      # ohm m^2
MICRON = 1.0e-6


def march(start_field, slope, voltage, span):
    """Integrate Poisson's equation until the voltage has been supported."""
    def rhs(z, y):
        return [slope * MICRON, y[0] * MICRON]

    def reached(z, y):
        return y[1] - voltage
    reached.terminal = True
    reached.direction = 1
    sol = solve_ivp(rhs, (0.0, span / MICRON), [start_field, 0.0],
                    events=reached, rtol=1e-9, atol=1e-9)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0] * MICRON, sol.y_events[0][0][0]


def design(g, voltage=VOLTAGE, gamma=GAMMA, eps_r=EPS_R, mu=MOBILITY,
           beta=0.0, n_ref=1.0e20):
    """Find the highest doping that blocks the voltage; return W, N, R, Ec."""
    eps = eps_r * epsilon_0

    def limit(n):
        return FIELD_REF * g**gamma * (n / n_ref)**beta

    def excess(log_n):
        n = np.exp(log_n)
        peak = march(0.0, charge * n / eps, voltage, 1.0e-2)[1]
        return np.log(peak / limit(n))

    n = np.exp(brentq(excess, np.log(1e19), np.log(1e24), xtol=1e-11))
    width, peak = march(0.0, charge * n / eps, voltage, 1.0e-2)
    return width, n, width / (charge * mu * n), peak


def thinned_width(n, peak, voltage=VOLTAGE):
    """Thickness of a punched-through layer with a given junction field."""
    slope = charge * n / (EPS_R * epsilon_0)
    return march(peak, -slope, voltage, peak / slope)[0]


def close(a, b, tol=1e-6):
    return abs(a / b - 1.0) < tol


# Closed formulas against numerical designs, for varied material parameters.
for g, v, gam, er, mu in [(1.0, 1000, 2.0, 10, 0.1),
                          (1.5, 600, 1.5, 8, 0.03),
                          (2.0, 3000, 2.5, 13, 0.2)]:
    w, n, r, ec = design(g, v, gam, er, mu)
    field = FIELD_REF * g**gam
    assert close(w, 2 * v / field)
    assert close(n, er * epsilon_0 * field**2 / (2 * charge * v))
    assert close(r, 4 * v**2 / (er * epsilon_0 * mu * field**3))

# Power of the gap in the numerical resistance, including a local slope.
w0, n0, r0, ec0 = design(1.0)
for gam in (1.0, 2.0, 2.5):
    up, down = design(1.001, gamma=gam)[2], design(0.999, gamma=gam)[2]
    local = np.log(up / down) / np.log(1.001 / 0.999)
    assert abs(local + 3 * gam) < 1e-4
    assert close(r0 / design(1.5, gamma=gam)[2], 1.5**(3 * gam))

# Partial redesigns of the layer for a gap raised by half.
G = 1.5
w1, n1, r1, ec1 = design(G)
ratio = ec1 / ec0
slope0 = charge * n0 / (EPS_R * epsilon_0)
v_unchanged = quad(lambda x: ec1 - slope0 * x, 0.0, w0)[0]
assert close(v_unchanged, (2 * ratio - 1) * VOLTAGE)
w_thin = thinned_width(n0, ec1)
r_thin = w_thin / (charge * MOBILITY * n0)
gain_thin = r0 / r_thin
assert close(gain_thin, ratio + np.sqrt(ratio**2 - 1))
assert gain_thin < 2 * ratio < r0 / r1


# Best punched-through design, by direct minimization over doping.
def best_punched(n_full, peak):
    def resistance(fraction):
        n = fraction * n_full
        return thinned_width(n, peak) / (charge * MOBILITY * n)
    best = minimize_scalar(resistance, bounds=(0.3, 0.999), method="bounded",
                           options={"xatol": 1e-8})
    n = best.x * n_full
    return thinned_width(n, peak), n, best.fun


wp0, np0, rp0 = best_punched(n0, ec0)
wp1, np1, rp1 = best_punched(n1, ec1)
for wp, rp, ec in [(wp0, rp0, ec0), (wp1, rp1, ec1)]:
    # A flat minimum fixes its position less sharply than its value.
    assert close(wp, 1.5 * VOLTAGE / ec, 1e-3)
    assert close(rp, 27 * VOLTAGE**2
                 / (8 * EPS_R * epsilon_0 * MOBILITY * ec**3))
assert close(rp0 / rp1, G**(3 * GAMMA))

# Critical field that also depends on doping, solved self-consistently.
for b in (0.05, BETA, 0.2):
    base = design(1.0, beta=b, n_ref=n0)
    wide = design(G, beta=b, n_ref=n0)
    high = design(1.0, voltage=2 * VOLTAGE, beta=b, n_ref=n0)
    assert close(wide[3] / base[3], G**(GAMMA / (1 - 2 * b)))
    assert close(base[2] / wide[2], G**(3 * GAMMA / (1 - 2 * b)))
    assert close(high[2] / base[2], 2**(2 + 3 * b / (1 - 2 * b)))
base_b = design(1.0, beta=BETA, n_ref=n0)
wide_b = design(G, beta=BETA, n_ref=n0)
high_b = design(1.0, voltage=2 * VOLTAGE, beta=BETA, n_ref=n0)
volt_power = np.log(high_b[2] / base_b[2]) / np.log(2.0)

# Mobility at which the wider-gap layer loses its whole advantage.
mu_even = brentq(lambda m: design(G, mu=m)[2] / r0 - 1.0, 1e-3, 0.1)
assert close(mu_even / MOBILITY, G**(-3 * GAMMA))
total0, total1 = r0 + R_SERIES, r1 + R_SERIES
assert 1 < total0 / total1 < r0 / r1

print(f"Reference gap: {GAP_REF:.2f} eV")
print(f"Reference critical field: {FIELD_REF/1e8:.3f} MV/cm")
print(f"Relative permittivity: {EPS_R:.1f}")
print(f"Mobility: {MOBILITY*1e4:.0f} cm^2/(V s)")
print(f"Blocking voltage: {VOLTAGE:.0f} V")
print(f"Assumed gap exponent gamma: {GAMMA:.1f}")
for g in (1.0, 1.1, 1.25, 1.5, 2.0):
    w, n, r, ec = design(g)
    print(f"Gap {g*GAP_REF:.2f} eV: Ec {ec/1e8:.4f} MV/cm, "
          f"W {w*1e6:.2f} um, N {n/1e6:.3e} cm^-3")
    print(f"   R {r*1e7:.3f} mohm cm^2, gain {r0/r:.3f}")
r_small = design(1.1)[2]
print(f"Gap +10%: R/R0 actual {r_small/r0:.4f}, "
      f"linear estimate {1-3*GAMMA*0.1:.4f}")
print(f"All cases below compare gap {G*GAP_REF:.2f} eV with the reference")
print(f"Critical-field ratio: {ratio:.4f}")
print(f"Thickness reduction factor: {w0/w1:.4f}")
print(f"Doping increase factor: {n1/n0:.4f}")
print(f"Unchanged layer, new blocking voltage: {v_unchanged:.1f} V")
print(f"Old doping, thinned layer: W {w_thin*1e6:.2f} um")
print(f"Old doping, thinned layer: R {r_thin*1e7:.3f} mohm cm^2")
print(f"Old doping, thinned layer: gain {gain_thin:.3f}")
print(f"Upper bound 2r if Ec is independent of thickness: {2*ratio:.3f}")
print(f"Punched-through optimum, reference: R {rp0*1e7:.3f} mohm cm^2")
print(f"Punched-through optimum, wider gap: W {wp1*1e6:.2f} um")
print(f"Punched-through optimum, wider gap: N {np1/1e6:.3e} cm^-3")
print(f"Punched-through optimum, wider gap: R {rp1*1e7:.3f} mohm cm^2")
print(f"Punched-through to just-depleted R ratio: {rp1/r1:.5f}")
print(f"Gain between punched-through optima: {rp0/rp1:.3f}")
for gam in (1.5, 2.0, 2.5):
    print(f"Gain for gamma {gam:.1f}: {r0/design(G, gamma=gam)[2]:.3f}")
print(f"Doping exponent beta: {BETA:.3f}")
print(f"With beta, reference doping N0: {n0/1e6:.3e} cm^-3")
print(f"With beta, critical-field ratio: {wide_b[3]/base_b[3]:.4f}")
print(f"With beta, resistance gain: {base_b[2]/wide_b[2]:.3f}")
print(f"With beta, voltage exponent of R: {volt_power:.4f}")
print(f"Break-even mobility: {mu_even*1e4:.2f} cm^2/(V s)")
print(f"Fixed series resistance: {R_SERIES*1e7:.2f} mohm cm^2")
print(f"Total R, reference: {total0*1e7:.3f} mohm cm^2")
print(f"Total R, wider gap: {total1*1e7:.3f} mohm cm^2")
print(f"Gain in total resistance: {total0/total1:.3f}")
print("all tests passed")
```

Printed output:

```
Reference gap: 1.00 eV
Reference critical field: 0.300 MV/cm
Relative permittivity: 10.0
Mobility: 1000 cm^2/(V s)
Blocking voltage: 1000 V
Assumed gap exponent gamma: 2.0
Gap 1.00 eV: Ec 0.3000 MV/cm, W 66.67 um, N 2.487e+14 cm^-3
   R 167.320 mohm cm^2, gain 1.000
Gap 1.10 eV: Ec 0.3630 MV/cm, W 55.10 um, N 3.641e+14 cm^-3
   R 94.448 mohm cm^2, gain 1.772
Gap 1.25 eV: Ec 0.4688 MV/cm, W 42.67 um, N 6.071e+14 cm^-3
   R 43.862 mohm cm^2, gain 3.815
Gap 1.50 eV: Ec 0.6750 MV/cm, W 29.63 um, N 1.259e+15 cm^-3
   R 14.689 mohm cm^2, gain 11.391
Gap 2.00 eV: Ec 1.2000 MV/cm, W 16.67 um, N 3.979e+15 cm^-3
   R 2.614 mohm cm^2, gain 64.000
Gap +10%: R/R0 actual 0.5645, linear estimate 0.4000
All cases below compare gap 1.50 eV with the reference
Critical-field ratio: 2.2500
Thickness reduction factor: 2.2500
Doping increase factor: 5.0625
Unchanged layer, new blocking voltage: 3500.0 V
Old doping, thinned layer: W 15.63 um
Old doping, thinned layer: R 39.226 mohm cm^2
Old doping, thinned layer: gain 4.266
Upper bound 2r if Ec is independent of thickness: 4.500
Punched-through optimum, reference: R 141.176 mohm cm^2
Punched-through optimum, wider gap: W 22.22 um
Punched-through optimum, wider gap: N 1.119e+15 cm^-3
Punched-through optimum, wider gap: R 12.394 mohm cm^2
Punched-through to just-depleted R ratio: 0.84375
Gain between punched-through optima: 11.391
Gain for gamma 1.5: 6.200
Gain for gamma 2.0: 11.391
Gain for gamma 2.5: 20.926
Doping exponent beta: 0.125
With beta, reference doping N0: 2.487e+14 cm^-3
With beta, critical-field ratio: 2.9483
With beta, resistance gain: 25.629
With beta, voltage exponent of R: 2.5000
Break-even mobility: 87.79 cm^2/(V s)
Fixed series resistance: 5.00 mohm cm^2
Total R, reference: 172.320 mohm cm^2
Total R, wider gap: 19.689 mohm cm^2
Gain in total resistance: 8.752
all tests passed
```
